**Hydrogen addition and SiO2/Si selectivity in a model CF4 plasma**

The program examines the ratio of etched depths $S=(N_{Si}/N_{ox})[K_{ox}(1-q)+Oq/2]/[K_{Si}(1-r)]$, with $r=D/L<1$ and $q=D/(L+O)$. Here $D$ is the carbon deposition flux, $L$ is film removal by ions and fluorine, $O$ is removal by substrate oxygen, $K$ denotes bare-surface etch fluxes and $N$ formula-unit densities. It asserts that closed-form gas densities agree with time integration of the reaction equations, and that the film formulas agree with stationary solutions of a layer-by-layer master equation. Element balances, the fluorine balance on oxide, and the rise of $S$ with less fluorine or more deposition over random parameter sets are also asserted. As the ratio $Q/G$ of hydrogen feed to CF4 dissociation rises from 0 to 0.4, the selectivity rises from 0.52 to 3.7, mainly because silicon etching slows. Switching off CF2 production, the weakening of film removal, or oxygen removal lowers the selectivity at $Q/G=0.4$ in each case. Silicon etching stops at $Q/G=0.47$ for these illustrative parameters.

## Numerical check

```python
"""Why H2 added to a CF4 plasma raises the SiO2/Si etch selectivity.

Result under test (ratio of etched depths, valid for r < 1):
  S = (N_Si/N_ox) * [K_ox*(1-q) + O*q/2] / [K_Si*(1-r)]
  r = D/L, q = D/(L+O)
D: carbon deposition flux; L: film-carbon removal by ions and F;
O: extra film-carbon removal by oxygen of the oxide;
K_Si, K_ox: etch fluxes of bare silicon and bare oxide (formula units);
N_Si, N_ox: number densities of formula units.
Gas: F + H2 -> HF + H (rate s), H + CF3 -> CF2 + HF (rate t).
All quantities are in SI units; model parameters are round choices.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Gas parameters
G = 2.0e21                    # CF4 dissociation rate, m^-3 s^-1
k_scav, k_abs = 2e-17, 5e-17  # F+H2 and H+CF3 rate constants, m^3/s
nu_rad, nu_h2, nu_h = 50.0, 10.0, 200.0  # loss frequencies, 1/s
T_gas = 400.0
# Surface parameters
J = 1.5e19                    # ion flux, m^-2 s^-1
eps_si = 0.04                 # F reaction probability on silicon
Y_ox, stick_f = 1.0, 0.1      # SiO2 per ion, F sticking on oxide
stick3, stick2 = 0.001, 0.01  # carbon deposition probabilities
Y_c, beta = 0.5, 0.003        # film C removed per ion, per F atom
Y_o = 1.2                     # film C removed by oxide oxygen, per ion
N_si, N_ox = 5.0e28, 2.2e28
O_rem = Y_o * J


def speed(mass_u):
    return np.sqrt(8 * const.k * T_gas / (np.pi * mass_u * const.atomic_mass))


v_f, v_3, v_2 = speed(19.0), speed(69.0), speed(50.0)


def pair_rate(a, x, y):
    """Smaller root of z = a (x-z)(y-z)."""
    b = 1 + a * (x + y)
    return 2 * a * x * y / (b + np.sqrt(b * b - 4 * a * a * x * y))


def gas(Q, abstraction=True):
    s = pair_rate(k_scav / (nu_rad * nu_h2), G, Q)
    t = pair_rate(k_abs / (nu_h * nu_rad), G, s) if abstraction else 0.0
    return s, t, (G - s) / nu_rad, (G - t) / nu_rad, t / nu_rad


def fluxes(Q, abstraction=True):
    s, t, nf, n3, n2 = gas(Q, abstraction)
    flux_f = nf * v_f / 4
    D = stick3 * n3 * v_3 / 4 + stick2 * n2 * v_2 / 4
    return flux_f, D, Y_c * J + beta * flux_f


def bare_rates(flux_f, eps=eps_si, yj=Y_ox * J, stick=stick_f):
    return eps * flux_f / 4, yj * flux_f / (flux_f + 4 * yj / stick)


def etch(flux_f, D, L, O, **kw):
    """Etch fluxes of silicon and oxide, formula units m^-2 s^-1."""
    k_si, k_ox = bare_rates(flux_f, **kw)
    r, q = D / L, D / (L + O)
    return k_si * (1 - r), k_ox * (1 - q) + O * q / 2


def selectivity(*args, **kw):
    r_si, r_ox = etch(*args, **kw)
    return (r_ox / N_ox) / (r_si / N_si)


def gas_by_time_integration(Q):
    def rhs(_, n):
        f, h2, h, c3, c2, hf = n
        scav, ab = k_scav * f * h2, k_abs * h * c3
        return [G - scav - nu_rad * f, Q - scav - nu_h2 * h2,
                scav - ab - nu_h * h, G - ab - nu_rad * c3,
                ab - nu_rad * c2, scav + ab - nu_rad * hf]
    sol = solve_ivp(rhs, (0, 6), np.zeros(6), method="Radau",
                    rtol=1e-8, atol=1e10)
    assert sol.success
    return sol.y[:, -1]


def layer_distribution(D, L, O, reach, top=400):
    """Stationary probabilities of 0..top carbon layers on a column."""
    M = np.zeros((top + 1, top + 1))
    for n in range(top):
        down = (L + (O if n + 1 <= reach else 0.0)) / L
        up = D / L
        M[n, n] -= up
        M[n + 1, n] += up
        M[n + 1, n + 1] -= down
        M[n, n + 1] += down
    M[-1, :] = 1.0
    rhs = np.zeros(top + 1)
    rhs[-1] = 1.0
    return np.linalg.solve(M, rhs)


def chain_etch(flux_f, D, L, O, reach):
    k_si, k_ox = bare_rates(flux_f)
    p_si = layer_distribution(D, L, 0.0, 0)
    p_ox = layer_distribution(D, L, O, reach)
    rate_ox = k_ox * p_ox[0] + O / 2 * p_ox[1:reach + 1].sum()
    return k_si * p_si[0], rate_ox, p_si, p_ox


# Stoichiometry from element balances (product columns negative)
def balance(rows):
    null = sp.Matrix(rows).nullspace()
    assert len(null) == 1
    return list(null[0] / null[0][0])


# SiO2, CF2 | SiF4, CO ; rows Si, O, C, F
oxide_eq = balance([[1, 0, -1, 0], [2, 0, 0, -1], [0, 1, 0, -1], [0, 2, -4, 0]])
# Si, CF2 | SiF4, C ; rows Si, C, F
silicon_eq = balance([[1, 0, -1, 0], [0, 1, 0, -1], [0, 2, -4, 0]])
# Si, CF2 | SiF4, CF4 : would need a negative amount of CF2
volatile_eq = balance([[1, 0, -1, 0], [0, 1, 0, -1], [0, 2, -4, -4]])
assert oxide_eq == [1, 2, 1, 2] and silicon_eq == [1, 2, 1, 2]
assert volatile_eq[1] < 0

fractions = [0.0, 0.1, 0.2, 0.3, 0.4]
gas_rows, film_rows, etch_rows, sel = [], [], [], []
to_nm_min = 1e9 * 60
for x in fractions:
    s, t, nf, n3, n2 = gas(x * G)
    num = gas_by_time_integration(x * G)
    assert np.allclose([nf, n3, n2], num[[0, 3, 4]], rtol=1e-5, atol=1e13)
    fc_numeric = (num[0] + 3 * num[3] + 2 * num[4]) / (num[3] + num[4])
    fc = 4 - (s + t) / G
    assert abs(fc - fc_numeric) < 1e-5
    ff, D, L = fluxes(x * G)
    assert D < L
    theta = brentq(lambda c: stick_f * ff * (1 - c) - 4 * Y_ox * J * c, 0, 1)
    assert np.isclose(Y_ox * J * theta, bare_rates(ff)[1], rtol=1e-8)
    r_si, r_ox = etch(ff, D, L, O_rem)
    c_si, c_ox, p_si, p_ox = chain_etch(ff, D, L, O_rem, 400)
    assert np.allclose([r_si, r_ox], [c_si, c_ox], rtol=1e-8)
    layers = np.arange(p_si.size)
    h_si, h_ox = p_si @ layers, p_ox @ layers
    r, q = D / L, D / (L + O_rem)
    assert np.allclose([h_si, h_ox], [r / (1 - r), q / (1 - q)], rtol=1e-7)
    sel.append(selectivity(ff, D, L, O_rem))
    gas_rows.append((x, nf / 1e19, n3 / 1e19, n2 / 1e19, fc))
    film_rows.append((x, D / 1e19, L / 1e19, r, q, h_si, h_ox))
    etch_rows.append((x, r_si / N_si * to_nm_min, r_ox / N_ox * to_nm_min,
                      sel[-1]))
assert np.all(np.diff(sel) > 0)
assert np.all(np.diff([row[1] for row in gas_rows]) < 0)
assert np.all(np.diff([row[1] for row in film_rows]) > 0)

# Less F and more deposition must each raise S for any parameters
rng = np.random.default_rng(4)
for _ in range(3000):
    eps, yj, stick, ion, b, O = 10 ** rng.uniform(-2, 2, 6)
    f_low, f_high = np.sort(10 ** rng.uniform(-2, 2, 2))
    L_low, L_high = ion + b * f_low, ion + b * f_high
    d_low, d_high = np.sort(rng.uniform(0.01, 0.95, 2)) * L_low
    kw = dict(eps=eps, yj=yj, stick=stick)
    base = selectivity(f_high, d_low, L_high, O, **kw)
    less_f = selectivity(f_low, d_low, L_low, O, **kw)
    more_film = selectivity(f_low, d_high, L_low, O, **kw)
    assert less_f >= base * (1 - 1e-10)
    assert more_film >= less_f * (1 - 1e-10)

# Switch off single links at the largest hydrogen feed
x_top = fractions[-1]
ff0, D0, L0 = fluxes(0.0)
ff, D, L = fluxes(x_top * G)
s_full = sel[-1]
s_no_cf2 = selectivity(*fluxes(x_top * G, False), O_rem)
s_fixed_L = selectivity(ff, D, L0, O_rem)
s_no_oxygen = selectivity(ff, D, L, 0.0)
assert max(s_no_cf2, s_fixed_L, s_no_oxygen) < s_full
k_si0, k_ox0 = bare_rates(ff0)
k_si1, k_ox1 = bare_rates(ff)
bare0, bare1 = k_ox0 / k_si0 * N_si / N_ox, k_ox1 / k_si1 * N_si / N_ox
assert np.isclose(s_no_oxygen, bare1, rtol=1e-10)
film0, film1 = sel[0] / bare0, s_full / bare1

# Oxygen reaching only six layers of film
reach = 6
c_si, c_ox, _, _ = chain_etch(ff, D, L, O_rem, reach)
s_reach = c_ox / N_ox / (c_si / N_si)
assert s_reach < s_full

# Silicon etch stop, and film growth without limit just beyond it
x_stop = brentq(lambda x: fluxes(x * G)[1] - fluxes(x * G)[2], 0.3, 0.9)
ffs, Ds, Ls = fluxes(1.1 * x_stop * G)
_, _, p_si, p_ox = chain_etch(ffs, Ds, Ls, O_rem, reach)
assert p_si[0] < 1e-9 and p_ox[0] < 1e-9

print(f"CF4 dissociation rate G = {G:.1e} m^-3 s^-1; gas T = {T_gas:.0f} K")
print(f"k(F+H2) = {k_scav:.1e}, k(H+CF3) = {k_abs:.1e} m^3/s")
print(f"loss frequency F, CF3, CF2: {nu_rad:.0f} 1/s")
print(f"loss frequency H2: {nu_h2:.0f} 1/s; H: {nu_h:.0f} 1/s")
print(f"mean speeds F, CF3, CF2: {v_f:.0f}, {v_3:.0f}, {v_2:.0f} m/s")
print(f"ion flux J = {J:.1e} m^-2 s^-1")
print(f"F reaction probability on Si = {eps_si}; F sticking on oxide = {stick_f}")
print(f"bare oxide yield = {Y_ox} SiO2 per ion")
print(f"carbon deposition probability CF3 = {stick3}, CF2 = {stick2}")
print(f"film C removed per ion = {Y_c}, per F = {beta}")
print(f"film C removed by oxide oxygen = {Y_o} per ion; O = {O_rem:.2e} m^-2 s^-1")
print(f"densities Si = {N_si:.1e}, SiO2 = {N_ox:.1e} m^-3")
print("SiO2,CF2,SiF4,CO coefficients:", *oxide_eq)
print("Si,CF2,SiF4,C coefficients:", *silicon_eq)
print("Si,CF2,SiF4,CF4 coefficients (impossible):", *volatile_eq)
print("Q/G | F, CF3, CF2 density (1e19 m^-3) | F/C of radicals")
for row in gas_rows:
    print("%.1f | %.3f %.3f %.3f | %.3f" % row)
print("Q/G | D, L (1e19 m^-2 s^-1) | r, q | layers on Si, oxide")
for row in film_rows:
    print("%.1f | %.3f %.3f | %.3f %.3f | %.3f %.3f" % row)
print("Q/G | Si, SiO2 etch rate (nm/min) | selectivity")
for row in etch_rows:
    print("%.1f | %.2f %.2f | %.3f" % row)
print(f"bare-surface selectivity, Q/G=0 and {x_top}: {bare0:.3f}, {bare1:.3f}")
print(f"film factor, Q/G=0 and {x_top}: {film0:.3f}, {film1:.3f}")
print(f"gain in selectivity: total {s_full/sel[0]:.2f}, "
      f"bare {bare1/bare0:.2f}, film {film1/film0:.2f}")
print(f"Q/G={x_top}, no CF2 production: selectivity {s_no_cf2:.3f}")
print(f"Q/G={x_top}, L kept at its H-free value: selectivity {s_fixed_L:.3f}")
print(f"Q/G={x_top}, no oxygen removal: selectivity {s_no_oxygen:.3f}")
print(f"Q/G={x_top}, oxygen reach {reach} layers: selectivity {s_reach:.3f}")
print(f"silicon etch stop at Q/G = {x_stop:.3f}")
print("success")
```

Output:

```
CF4 dissociation rate G = 2.0e+21 m^-3 s^-1; gas T = 400 K
k(F+H2) = 2.0e-17, k(H+CF3) = 5.0e-17 m^3/s
loss frequency F, CF3, CF2: 50 1/s
loss frequency H2: 10 1/s; H: 200 1/s
mean speeds F, CF3, CF2: 668, 350, 412 m/s
ion flux J = 1.5e+19 m^-2 s^-1
F reaction probability on Si = 0.04; F sticking on oxide = 0.1
bare oxide yield = 1.0 SiO2 per ion
carbon deposition probability CF3 = 0.001, CF2 = 0.01
film C removed per ion = 0.5, per F = 0.003
film C removed by oxide oxygen = 1.2 per ion; O = 1.80e+19 m^-2 s^-1
densities Si = 5.0e+28, SiO2 = 2.2e+28 m^-3
SiO2,CF2,SiF4,CO coefficients: 1 2 1 2
Si,CF2,SiF4,C coefficients: 1 2 1 2
Si,CF2,SiF4,CF4 coefficients (impossible): 1 -2 1 -2
Q/G | F, CF3, CF2 density (1e19 m^-3) | F/C of radicals
0.0 | 4.000 4.000 0.000 | 4.000
0.1 | 3.605 3.644 0.356 | 3.812
0.2 | 3.212 3.297 0.703 | 3.627
0.3 | 2.821 2.961 1.039 | 3.446
0.4 | 2.432 2.639 1.361 | 3.268
Q/G | D, L (1e19 m^-2 s^-1) | r, q | layers on Si, oxide
0.0 | 0.350 2.753 | 0.127 0.077 | 0.146 0.083
0.1 | 0.685 2.555 | 0.268 0.157 | 0.366 0.187
0.2 | 1.012 2.358 | 0.429 0.243 | 0.751 0.321
0.3 | 1.328 2.163 | 0.614 0.335 | 1.592 0.504
0.4 | 1.632 1.968 | 0.829 0.433 | 4.856 0.764
Q/G | Si, SiO2 etch rate (nm/min) | selectivity
0.0 | 69.92 36.54 | 0.523
0.1 | 52.86 35.21 | 0.666
0.2 | 36.74 33.81 | 0.920
0.3 | 21.80 32.35 | 1.484
0.4 | 8.32 30.84 | 3.707
bare-surface selectivity, Q/G=0 and 0.4: 0.469, 0.732
film factor, Q/G=0 and 0.4: 1.115, 5.066
gain in selectivity: total 7.09, bare 1.56, film 4.54
Q/G=0.4, no CF2 production: selectivity 0.864
Q/G=0.4, L kept at its H-free value: selectivity 1.596
Q/G=0.4, no oxygen removal: selectivity 0.732
Q/G=0.4, oxygen reach 6 layers: selectivity 3.643
silicon etch stop at Q/G = 0.470
success
```
